# Two-thirds power law for the ramp-induced excess coercive field near a spinodal: test program

```python
"""Ramp-induced excess coercive field of an overdamped ferroelectric.

Result under test: for  damping * dP/dt = E - f(P),  E rising at a rate R,
the field at which P crosses zero exceeds the static fold field by
    Omega * (damping * R)**(2/3) / kappa**(1/3)      as R -> 0,
where kappa = -f''/2 at the fold and -Omega is the first zero of Ai.
For f = a P + b P**3 the next term is tested too.  Reduced units for this
case: P in Ps = sqrt(|a|/3b), field in b Ps**3, time in damping/(b Ps**2);
then f = p**3 - 3p, the fold is at p = -1, e = 2, and kappa = 3.
SI units are used for the film; printed values are in engineering units.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, ai_zeros

MV_CM = 1e8          # V/m in one MV/cm
UC_CM2 = 1e-2        # C/m^2 in one uC/cm^2

zeros, _, _, slopes = ai_zeros(1)
omega = -zeros[0]
airy_slope = airy(-omega)[1]


def crosses_zero(t, state):
    return state[0]


crosses_zero.terminal = True
crosses_zero.direction = 1

# ---- local equation dy/ds = s + y^2 against the Airy solution ----


def reaches_large(s, y):
    return y[0] - 1e4


reaches_large.terminal = True
local = solve_ivp(lambda s, y: s + y**2, (-10, 5), [-np.sqrt(10)],
                  method="DOP853", rtol=1e-11, atol=1e-12,
                  events=reaches_large, dense_output=True)
divergence = local.t_events[0][0] + 1e-4
assert abs(divergence - omega) < 1e-6
for s in (-2.0, 0.0, 1.5):
    ai, ai_prime = airy(-s)[:2]
    assert abs(local.sol(s)[0] - ai_prime / ai) < 1e-6

# ---- full equation in reduced units (damping = 1) ----


def reduced_excess(static, p_fold, e_fold, kappa, rate):
    """Field above the fold at which p crosses zero, by integration."""
    t_scale = (kappa * rate) ** (-1 / 3)
    p_scale = (rate / kappa**2) ** (1 / 3)
    start = -12 * t_scale
    p_start = brentq(lambda p: static(p) - e_fold - rate * start,
                     p_fold - 2 * np.sqrt(12) * p_scale, p_fold,
                     xtol=1e-14)
    run = solve_ivp(lambda t, p: e_fold + rate * t - static(p),
                    (start, 10 * t_scale + 50), [p_start],
                    method="DOP853", rtol=1e-11, atol=1e-13,
                    events=crosses_zero)
    return rate * run.t_events[0][0]


def quartic_static(p):
    return p**3 - 3 * p


log_integral = quad(lambda z: airy(z)[0]**2 * np.log(airy(z)[0]),
                    -omega, 15, limit=200)[0]
match_constant = (np.log(airy_slope) + 0.5
                  - log_integral / airy_slope**2)


def leading(rate):
    return omega * rate ** (2 / 3) / 3 ** (1 / 3)


def second_term(rate):
    p_scale = (rate / 9) ** (1 / 3)
    return rate / 9 * (np.log(1.5 / p_scale) - match_constant - 3)


rates = 10.0 ** np.arange(-2, -9, -1)
excesses = np.array([reduced_excess(quartic_static, -1, 2, 3, r)
                     for r in rates])
exponents = np.diff(np.log(excesses)) / np.diff(np.log(rates))
residual = np.abs(excesses - leading(rates) - second_term(rates)) / rates
assert abs(exponents[-1] - 2 / 3) < 5e-4
assert abs(excesses[-1] / leading(rates[-1]) - 1) < 2e-3
assert residual[-1] < 0.01
assert residual[-1] < 0.5 * residual[:4].max()

# ---- same leading law for a sixth-order energy with another fold ----


def sextic_static(p):
    return -p - p**3 + p**5


fold = minimize_scalar(lambda p: -sextic_static(p), bounds=(-1.2, -0.5),
                       method="bounded", options={"xatol": 1e-10})
h = 1e-3
sextic_kappa = -(sextic_static(fold.x + h) - 2 * sextic_static(fold.x)
                 + sextic_static(fold.x - h)) / (2 * h**2)
sextic_excess = reduced_excess(sextic_static, fold.x, -fold.fun,
                               sextic_kappa, 1e-8)
sextic_ratio = sextic_excess / (omega * 1e-8 ** (2 / 3)
                                / sextic_kappa ** (1 / 3))
assert abs(sextic_ratio - 1) < 0.01

# ---- film example, SI units; rough values, damping chosen freely ----
remanence = 20 * UC_CM2
coercive = 1.0 * MV_CM
damping = 1.0                    # ohm m, equal to 100 ohm cm
thickness = 10e-9
peak_field = 3.0 * MV_CM
breakdown = 4.0 * MV_CM          # rough
temperature = 300.0
p_spinodal = remanence / np.sqrt(3)
b = coercive / (2 * p_spinodal**3)
a = -3 * b * p_spinodal**2
kappa = 3 * b * p_spinodal
response_time = damping / (b * p_spinodal**2)

static_max = minimize_scalar(lambda p: -(a * p + b * p**3),
                             bounds=(-remanence, 0), method="bounded",
                             options={"xatol": 1e-10})
assert abs(-static_max.fun / coercive - 1) < 1e-8
assert abs(static_max.x / p_spinodal + 1) < 1e-4
assert abs(a * remanence + b * remanence**3) < 1e-8 * coercive


def film_switching(ramp, loss=damping, a_=a, b_=b, divider=1.0, depol=0.0):
    """Applied field at P = 0; ramp starts at zero field."""
    def rhs(t, p):
        internal = (ramp * t - depol * p) / divider
        return (internal - a_ * p - b_ * p**3) / loss
    run = solve_ivp(rhs, (0, peak_field / ramp), [-remanence],
                    method="DOP853", rtol=1e-9, atol=1e-12,
                    events=crosses_zero)
    return ramp * run.t_events[0][0]


def film_leading(ramp, loss=damping, curvature=kappa):
    return omega * (loss * ramp) ** (2 / 3) / curvature ** (1 / 3)


rise_times = np.array([10e-6, 1e-6, 0.1e-6])
ramps = peak_field / rise_times
film_excess = np.array([film_switching(R) for R in ramps]) - coercive
field_unit = b * p_spinodal**3
reduced_ramps = ramps * response_time / field_unit
film_two_term = film_leading(ramps) + field_unit * second_term(reduced_ramps)
assert np.all(np.abs(film_two_term[:2] / film_excess[:2] - 1) < 0.02)
ramp = ramps[1]
reduced_ramp = reduced_ramps[1]
time_scale = (damping**2 / (kappa * ramp)) ** (1 / 3)
polar_scale = (damping * ramp / kappa**2) ** (1 / 3)

# ---- thermal noise: overdamped Langevin runs in reduced units ----


def thermal_excess(rate, noise, count, seed):
    """Excess fields at first crossing; entry 0 is the noise-free path."""
    rng = np.random.default_rng(seed)
    t_scale = (3 * rate) ** (-1 / 3)
    dt = t_scale / 400
    t = -8 * t_scale
    p_start = brentq(lambda p: quartic_static(p) - 2 - rate * t, -2, -1)
    p = np.full(count + 1, p_start)
    kick = np.full(count + 1, np.sqrt(2 * noise * rate / 3 * dt))
    kick[0] = 0.0
    crossing = np.full(count + 1, np.nan)
    for _ in range(15 * 400):
        p += ((2 + rate * t + 3 * p - p * p * p) * dt
              + kick * rng.standard_normal(count + 1))
        t += dt
        crossing[np.isnan(crossing) & (p > 0)] = t
    assert np.all(np.isfinite(crossing))
    return rate * crossing


cubes = np.array([10e-9, 5e-9])
noises = k_boltzmann * temperature * kappa / (cubes**3 * damping * ramp)
crossover_ramps = noises * ramp
runs = [thermal_excess(reduced_ramp, D, 4000, 11 + i)
        for i, D in enumerate(noises)]
shifts = np.array([run[0] - run[1:].mean() for run in runs])
spreads = np.array([run[1:].std() for run in runs])
assert 0 < shifts[0] < shifts[1]
# Same noise parameter at an eightfold slower ramp: the shift in local
# units must agree up to sampling error and finite-rate corrections of
# order rate**(1/3).
slow_run = thermal_excess(reduced_ramp / 8, noises[1], 4000, 21)
slow_shift = slow_run[0] - slow_run[1:].mean()


def local_units(shift, rate):
    return shift / (rate ** (2 / 3) / 3 ** (1 / 3))


shift_fast = local_units(shifts[1], reduced_ramp)
shift_slow = local_units(slow_shift, reduced_ramp / 8)
assert abs(shift_fast / shift_slow - 1) < 0.15

# ---- series resistance, with background displacement current ----
series_ohm = 50.0
electrode_side = 10e-6
background = 5.0                 # relative permittivity, rough
added_loss = series_ohm * electrode_side**2 / thickness


def circuit(t, state):
    p, field = state
    p_rate = (field - a * p - b * p**3) / damping
    current = (ramp * t - field) / added_loss
    return [p_rate, (current - p_rate) / (background * epsilon_0)]


circuit_run = solve_ivp(circuit, (0, peak_field / ramp), [-remanence, 0.0],
                        method="Radau", rtol=1e-7, atol=[1e-9, 1.0],
                        events=crosses_zero)
circuit_excess = ramp * circuit_run.t_events[0][0] - coercive
summed_loss_excess = film_switching(ramp, damping + added_loss) - coercive
assert abs(circuit_excess / summed_loss_excess - 1) < 0.02

# ---- interface layer in series; applied field = voltage / film thickness
# Ideal layer: no leakage and no trapped charge.  The field across it is
# about 7 MV/cm at zero applied field and 10 MV/cm at the peak, above the
# rough breakdown field, so a real stack may behave differently.
layer = 0.5e-9
layer_permittivity = 30.0        # rough
fraction = layer / thickness
divider = 1 + fraction * background / layer_permittivity
depol = fraction / (layer_permittivity * epsilon_0)
a_stack, b_stack = divider * a + depol, divider * b
ps_stack = np.sqrt(-a_stack / (3 * b_stack))
stack_coercive = 2 * b_stack * ps_stack**3
stack_excess = film_switching(ramp, divider=divider,
                              depol=depol) - stack_coercive
stack_unit = b_stack * ps_stack**3
stack_rate = ramp * divider * damping / (b_stack * ps_stack**2) / stack_unit
stack_formula = stack_unit * (leading(stack_rate) + second_term(stack_rate))
assert abs(stack_formula / stack_excess - 1) < 0.03

# ---- grain with a higher static coercive field, same remanence ----
grain_factor = 1.2
grain_excess = (film_switching(ramp, a_=grain_factor * a,
                               b_=grain_factor * b)
                - grain_factor * coercive)

# ---- printed values ----
print(f"Omega = {omega:.5f}; from integration {divergence:.5f}")
print(f"Ai'(-Omega) = {airy_slope:.5f}; J = {log_integral:.5f}")
print(f"matching constant C = {match_constant:.5f}")
print("reduced ramp r, excess, leading term, two terms:")
for r, e in zip(rates, excesses):
    print(f"  {r:.0e}  {e:.5e}  {leading(r):.5e}"
          f"  {leading(r) + second_term(r):.5e}")
print("local exponents, fast to slow:",
      " ".join(f"{x:.4f}" for x in exponents))
print(f"sixth-order energy: fold p = {fold.x:.4f}, e = {-fold.fun:.4f}")
print(f"  kappa = {sextic_kappa:.3f}, excess/leading = {sextic_ratio:.5f}")
print(f"film: thickness {thickness*1e9:.0f} nm, T = {temperature:.0f} K")
print(f"remanence = {remanence/UC_CM2:.1f} uC/cm2")
print(f"static coercive field = {coercive/MV_CM:.2f} MV/cm")
print(f"damping = {damping*100:.0f} ohm cm")
print(f"Ps = {p_spinodal/UC_CM2:.2f} uC/cm2")
print(f"a = {a*UC_CM2/MV_CM:.4f} MV cm/uC")
print(f"b = {b*UC_CM2**3/MV_CM:.3e} MV cm5/uC3")
print(f"kappa = {kappa*UC_CM2**2/MV_CM:.5f} MV cm3/uC2")
print(f"response time = {response_time*1e9:.3f} ns")
print(f"main ramp = {ramp/MV_CM*1e-6:.2f} MV/cm per us")
print(f"local time scale = {time_scale*1e9:.2f} ns")
print(f"local polarization scale = {polar_scale/UC_CM2:.3f} uC/cm2")
print("rise time (us), r, excess, leading, two terms (MV/cm):")
for i in range(3):
    print(f"  {rise_times[i]*1e6:.1f}  {reduced_ramps[i]:.5f}"
          f"  {film_excess[i]/MV_CM:.5f}  {film_leading(ramps[i])/MV_CM:.5f}"
          f"  {film_two_term[i]/MV_CM:.5f}")
for i in range(2):
    mean = runs[i][1:].mean() * field_unit / MV_CM
    print(f"{cubes[i]*1e9:.0f} nm cube: D = {noises[i]:.3f}, D = 1 at "
          f"{crossover_ramps[i]/MV_CM*1e-6:.3f} MV/cm per us")
    print(f"  mean excess = {mean:.4f} MV/cm, standard deviation = "
          f"{spreads[i]*field_unit/MV_CM:.4f} MV/cm")
print(f"noise shift, local units: {shift_fast:.3f};"
      f" ramp/8, same D: {shift_slow:.3f}")
print(f"series resistance {series_ohm:.0f} ohm, electrode side "
      f"{electrode_side*1e6:.0f} um")
print(f"  added damping = {added_loss*100:.1f} ohm cm")
print(f"  excess: circuit {circuit_excess/MV_CM:.5f}, summed damping "
      f"{summed_loss_excess/MV_CM:.5f} MV/cm")
print(f"interface layer {layer*1e9:.1f} nm, permittivity "
      f"{layer_permittivity:.0f}, film background {background:.0f}")
print(f"  static coercive {stack_coercive/MV_CM:.4f}, excess "
      f"{stack_excess/MV_CM:.5f} MV/cm")
print(f"grain with static coercive {grain_factor*coercive/MV_CM:.2f} MV/cm:"
      f" excess {grain_excess/MV_CM:.5f} MV/cm")
print(f"rough breakdown field = {breakdown/MV_CM:.1f} MV/cm")
print(f"without layer: switching field / breakdown = "
      f"{(coercive + film_excess[1])/breakdown:.3f}")
print(f"without layer: peak field / breakdown = {peak_field/breakdown:.3f}")
print("all assertions hold")
```

It prints:

```
Omega = 2.33811; from integration 2.33811
Ai'(-Omega) = 0.70121; J = -0.42456
matching constant C = 1.00852
reduced ramp r, excess, leading term, two terms:
  1e-02  7.36644e-02  7.52473e-02  7.37633e-02
  1e-03  1.61421e-02  1.62115e-02  1.61484e-02
  1e-04  3.49456e-03  3.49267e-03  3.49488e-03
  1e-05  7.53531e-04  7.52473e-04  7.53547e-04
  1e-06  1.62307e-04  1.62115e-04  1.62308e-04
  1e-07  3.49545e-05  3.49267e-05  3.49545e-05
  1e-08  7.52836e-06  7.52473e-06  7.52836e-06
local exponents, fast to slow: 0.6593 0.6646 0.6663 0.6668 0.6668 0.6668
sixth-order energy: fold p = -0.9157, e = 1.0397
  kappa = 4.931, excess/leading = 1.00305
film: thickness 10 nm, T = 300 K
remanence = 20.0 uC/cm2
static coercive field = 1.00 MV/cm
damping = 100 ohm cm
Ps = 11.55 uC/cm2
a = -0.1299 MV cm/uC
b = 3.248e-04 MV cm5/uC3
kappa = 0.01125 MV cm3/uC2
response time = 2.309 ns
main ramp = 3.00 MV/cm per us
local time scale = 6.67 ns
local polarization scale = 1.333 uC/cm2
rise time (us), r, excess, leading, two terms (MV/cm):
  10.0  0.00139  0.01002  0.01007  0.01002
  1.0  0.01386  0.04558  0.04676  0.04565
  0.1  0.13856  0.19993  0.21705  0.20002
10 nm cube: D = 0.155, D = 1 at 0.466 MV/cm per us
  mean excess = 0.0440 MV/cm, standard deviation = 0.0071 MV/cm
5 nm cube: D = 1.243, D = 1 at 3.728 MV/cm per us
  mean excess = 0.0311 MV/cm, standard deviation = 0.0205 MV/cm
noise shift, local units: 0.730; ramp/8, same D: 0.685
series resistance 50 ohm, electrode side 10 um
  added damping = 50.0 ohm cm
  excess: circuit 0.05933, summed damping 0.05935 MV/cm
interface layer 0.5 nm, permittivity 30, film background 5
  static coercive 0.7990, excess 0.04663 MV/cm
grain with static coercive 1.20 MV/cm: excess 0.04310 MV/cm
rough breakdown field = 4.0 MV/cm
without layer: switching field / breakdown = 0.261
without layer: peak field / breakdown = 0.750
all assertions hold
```
